# The Six-Valley Phosphorus Donor Matrix and Its Two Valley Couplings: a numerical check

```python
# Six-valley 1s matrix of a phosphorus donor in silicon.
# Result under test: with diagonal eps, opposite-valley coupling a and
# perpendicular-valley coupling b, the levels are
#   singlet eps+a+4b, triplet eps-a, doublet eps+a-2b,
# and the three level energies determine eps, a and b.
# Energies are measured from the conduction edge: energy = -binding energy.
# A small empirical-pseudopotential model tests the valley phases and sizes
# the overlap of valley states. Its form factors are rough model inputs.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(7)
directions = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                       [0, -1, 0], [0, 0, 1], [0, 0, -1]])
dots = directions @ directions.T
opposite = (dots == -1).astype(float)
perpendicular = (dots == 0).astype(float)


def valley_matrix(eps, a, b):
    return eps * np.eye(6) + a * opposite + b * perpendicular


def infer(e_singlet, e_triplet, e_doublet):
    eps = (e_singlet + 3 * e_triplet + 2 * e_doublet) / 6
    return eps, eps - e_triplet, (e_singlet - e_doublet) / 6


def level_groups(matrix):
    """Diagonalise and group levels by degeneracy, without using formulas."""
    values, vectors = np.linalg.eigh(matrix)
    cuts = np.where(np.diff(values) > 1e-7)[0] + 1
    groups = np.split(np.arange(6), cuts)
    return {len(g): (values[g].mean(), vectors[:, g]) for g in groups}


# Tetrahedral group about an atom: signed permutations with sign product +1.
group = []
for order in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            operation = np.zeros((3, 3))
            operation[range(3), order] = signs
            group.append(operation)
assert len(group) == 24
permutations = []
for operation in group:
    images = directions @ operation.T
    permutations.append((images @ directions.T == 1).astype(float).T)

# Symmetry average of an arbitrary complex Hermitian matrix.
raw = rng.normal(size=(6, 6)) + 1j * rng.normal(size=(6, 6))
raw = raw + raw.conj().T
averaged = sum(p @ raw @ p.T for p in permutations) / len(group)
assert np.max(np.abs(averaged.imag)) < 1e-12
pattern = valley_matrix(averaged[0, 0].real, averaged[0, 1].real,
                        averaged[0, 2].real)
assert np.allclose(averaged, pattern, atol=1e-12)
free_parameters = sum(np.trace(p) ** 2 for p in permutations) / len(group)
assert abs(free_parameters - 3) < 1e-12

# Symbolic spectrum from the determinant, with one variable x throughout.
eps_s, a_s, b_s, x_s = sp.symbols("eps a b x")
symbolic = sp.Matrix([[eps_s if i == j else (a_s if dots[i, j] == -1 else b_s)
                       for j in range(6)] for i in range(6)])
determinant = (x_s * sp.eye(6) - symbolic).det(method="berkowitz")
factors = ((x_s - eps_s - a_s - 4 * b_s) * (x_s - eps_s + a_s) ** 3
           * (x_s - eps_s - a_s + 2 * b_s) ** 2)
assert sp.expand(determinant - factors) == 0

# Recover random parameters from numerically found levels and degeneracies.
for _ in range(100):
    parameters = rng.normal(size=3)
    found = level_groups(valley_matrix(*parameters))
    assert set(found) == {1, 2, 3}
    recovered = infer(found[1][0], found[3][0], found[2][0])
    assert np.allclose(recovered, parameters, atol=1e-10)
    assert (found[3][0] < found[2][0]) == (parameters[2] < parameters[1])

# Rough measured binding energies, in meV.
binding = np.array([46.0, 34.0, 33.0])
rounding = 0.5
eps, a, b = infer(*(-binding))
donor = valley_matrix(eps, a, b)
levels = level_groups(donor)
assert np.allclose([levels[n][0] for n in (1, 3, 2)], -binding)
site_factors = [np.sum(np.abs(levels[n][1].sum(axis=0)) ** 2)
                for n in (1, 3, 2)]
assert np.allclose(site_factors, [6, 0, 0], atol=1e-10)
phases = np.exp(2j * np.pi * rng.random(6))
rephased = phases[:, None] * donor * phases.conj()[None, :]
assert np.allclose(np.linalg.eigvalsh(rephased), np.linalg.eigvalsh(donor))
assert abs(rephased[0, 1] - a) > 1e-3
equal = np.linalg.eigvalsh(valley_matrix(eps, b, b))
assert np.ptp(equal[1:]) < 1e-10

corners = np.array([infer(*(-(binding + rounding * np.array(s))))
                    for s in itertools.product([-1, 1], repeat=3)])
a_range = corners[:, 1].min(), corners[:, 1].max()
b_range = corners[:, 2].min(), corners[:, 2].max()
# Rounding removes a negative zero and keeps any genuine sign.
difference = np.round(corners[:, 1] - corners[:, 2], 9) + 0.0

# Silicon valley from a local empirical pseudopotential.
lattice_nm = 0.543
unit_k = 2 * np.pi / lattice_nm  # 1/nm
kinetic = (const.hbar ** 2 * (unit_k * 1e9) ** 2
           / (2 * const.m_e * const.e))  # eV
rydberg = const.value("Rydberg constant times hc in eV")
form_factors_ry = {3: -0.21, 8: 0.04, 11: 0.08}
reciprocal = np.array([g for g in itertools.product(range(-5, 6), repeat=3)
                       if len({n % 2 for n in g}) == 1
                       and np.dot(g, g) <= 27])
transfer = reciprocal[:, None, :] - reciprocal[None, :, :]
transfer_sq = np.sum(transfer ** 2, axis=2)
potential = np.zeros(transfer_sq.shape)
for square, strength in form_factors_ry.items():
    potential[transfer_sq == square] = strength * rydberg
potential *= np.cos(np.pi * transfer.sum(axis=2) / 4)


def crystal_hamiltonian(k):
    return potential + np.diag(kinetic * np.sum((reciprocal + k) ** 2, axis=1))


def conduction(k):
    return np.linalg.eigvalsh(crystal_hamiltonian(np.array(k)))[4]


search = minimize_scalar(lambda k: conduction([0, 0, k]),
                         bounds=(0.7, 0.99), method="bounded",
                         options={"xatol": 1e-6})
k0 = search.x
minimum = conduction([0, 0, k0])
assert minimum < conduction([0, 0, 0.7])
assert minimum < conduction([0, 0, 1.0])
step = 0.02
curve_long = (conduction([0, 0, k0 + step]) + conduction([0, 0, k0 - step])
              - 2 * minimum) / step ** 2
curve_trans = 2 * (conduction([step, 0, k0]) - minimum) / step ** 2
mass_long = 2 * kinetic / curve_long
mass_trans = 2 * kinetic / curve_trans
assert mass_long > 2 * mass_trans > 0

# Smooth pseudo-Bloch function (no core oscillations) with the donor atom as
# origin; positions in lattice constants.
coefficients = np.linalg.eigh(crystal_hamiltonian(np.array([0, 0, k0])))[1][:, 4]
waves = reciprocal + np.array([0, 0, k0])
site_coefficients = coefficients * np.exp(1j * np.pi * waves.sum(axis=1) / 4)
site_density = abs(site_coefficients.sum()) ** 2
assert site_density > 1e-4


def bloch(points):
    return np.exp(2j * np.pi * points @ waves.T) @ site_coefficients


points = rng.uniform(-0.5, 0.5, size=(20, 3))
stabiliser = [r for r in group if np.array_equal(r @ [0, 0, 1], [0, 0, 1])]
assert len(stabiliser) == 4
phase_error = max(np.max(np.abs(bloch(points @ r.T) - bloch(points)))
                  for r in stabiliser)
assert phase_error < 1e-8


def decay_length(mass, energy_mev):
    energy = energy_mev * 1e-3 * const.e
    return const.hbar / np.sqrt(2 * mass * const.m_e * energy) * 1e9


radius_long = decay_length(mass_long, -eps)
radius_trans = decay_length(mass_trans, -eps)


def valley_overlap(operation):
    """Overlap for an exponential spherical envelope of the shorter radius."""
    wave_difference = (waves @ operation.T)[None, :, :] - waves[:, None, :]
    q = unit_k * np.linalg.norm(wave_difference, axis=2)
    envelope = 1 / (1 + (q * radius_long / 2) ** 2) ** 2
    return site_coefficients.conj() @ envelope @ site_coefficients


turn = np.diag([1.0, -1.0, -1.0])
swap = np.array([[0.0, 0, 1], [0, 1, 0], [1, 0, 0]])
norm = valley_overlap(np.eye(3)).real
overlap_opp = valley_overlap(turn) / norm
overlap_perp = valley_overlap(swap) / norm
assert abs(norm - 1) < 0.05
assert max(abs(overlap_opp.imag), abs(overlap_perp.imag)) < 1e-8
assert max(abs(overlap_opp), abs(overlap_perp)) < 0.02

# The slow umklapp component of the opposite-valley product must vanish.
differences = (waves @ turn.T)[None, :, :] - waves[:, None, :]
slow = np.linalg.norm(differences - [0, 0, 2 - 2 * k0], axis=2) < 1e-8
products = site_coefficients.conj()[:, None] * site_coefficients[None, :]
assert slow.any() and np.max(np.abs(products[slow])) > 1e-3
slow_component = abs(products[slow].sum())
assert slow_component < 1e-8

# Bare matrix in the non-orthogonal basis, by symmetric orthonormalisation.
overlap_matrix = valley_matrix(1, overlap_opp.real, overlap_perp.real)
values, vectors = np.linalg.eigh(overlap_matrix)
root = vectors @ np.diag(np.sqrt(values)) @ vectors.T
bare = root @ donor @ root
assert np.allclose(bare, overlap_matrix @ donor, atol=1e-10)
shift_a, shift_b = bare[0, 1] - a, bare[0, 2] - b

# Crude sensitivity estimate for envelope contraction: couplings are assumed to
# scale as binding energy to the power 3/2, with the triplet as reference.
scale = (binding / binding[1]) ** 1.5
system = np.array([[1, scale[0], 4 * scale[0]], [1, -1, 0],
                   [1, scale[2], -2 * scale[2]]])
eps_scaled, a_scaled, b_scaled = np.linalg.solve(system, -binding)

# Occupation of the 1s levels of a neutral donor (common spin factor cancels).
temperature = 30.0
thermal = const.k * temperature / const.e * 1e3
weights = np.array([1, 3, 2]) * np.exp((binding - binding[0]) / thermal)
occupation = weights / weights.sum()
microhartree = 1e3 / const.value("Hartree energy in eV")

print(f"independent real parameters allowed by symmetry: {free_parameters:.0f}")
for name, value in zip(("singlet", "triplet", "doublet"), binding):
    print(f"rough input binding energy, {name}: {value:.0f} meV")
print(f"allowed error of each input: {rounding:.1f} meV")
print(f"diagonal energy eps: {eps:.3f} meV")
print(f"opposite-valley coupling a: {a:.3f} meV = {a*microhartree:.1f} microhartree")
print(f"perpendicular coupling b: {b:.3f} meV = {b*microhartree:.1f} microhartree")
print(f"difference a-b: {a-b:.3f} meV")
for name, n in (("singlet", 1), ("triplet", 3), ("doublet", 2)):
    print(f"diagonalised {name}: {levels[n][0]:.3f} meV, degeneracy {n}")
print("site density / single-valley density, singlet, triplet, doublet:",
      " ".join(f"{abs(v):.1f}" for v in site_factors))
print(f"range of a from input errors: {a_range[0]:.3f} to {a_range[1]:.3f} meV")
print(f"range of b from input errors: {b_range[0]:.3f} to {b_range[1]:.3f} meV")
print(f"range of a-b: {difference.min():.3f} to {difference.max():.3f} meV")
print(f"rough lattice constant: {lattice_nm:.3f} nm")
for square, strength in form_factors_ry.items():
    print(f"rough form factor, squared index {square}: {strength:.2f} Ry")
print(f"plane waves in the band model: {len(reciprocal)}")
print(f"computed valley position: {k0:.3f} x 2 pi / lattice constant")
print(f"computed longitudinal mass: {mass_long:.3f} electron masses")
print(f"computed transverse mass: {mass_trans:.3f} electron masses")
print(f"smooth pseudo-wavefunction density at donor site / cell mean: {site_density:.3f}")
print(f"largest phase-rule error: {phase_error:.1e}")
print(f"longitudinal decay length: {radius_long:.2f} nm")
print(f"transverse decay length: {radius_trans:.2f} nm")
print(f"slow umklapp component: {slow_component:.1e}")
print(f"opposite-valley overlap: {overlap_opp.real:.2e}")
print(f"perpendicular-valley overlap: {overlap_perp.real:.2e}")
print(f"bare minus orthonormal coupling, opposite: {shift_a:.4f} meV")
print(f"bare minus orthonormal coupling, perpendicular: {shift_b:.4f} meV")
print(f"contraction factor, singlet / triplet: {scale[0]:.3f}")
print(f"contraction factor, doublet / triplet: {scale[2]:.3f}")
print(f"eps with contraction estimate: {eps_scaled:.3f} meV")
print(f"a with contraction estimate: {a_scaled:.3f} meV")
print(f"b with contraction estimate: {b_scaled:.3f} meV")
print(f"temperature: {temperature:.0f} K; thermal energy: {thermal:.3f} meV")
for name, value in zip(("singlet", "triplet", "doublet"), occupation):
    print(f"occupation of {name}: {100*value:.2f} percent")
print("no test failed")
```

Running it gives:

```
independent real parameters allowed by symmetry: 3
rough input binding energy, singlet: 46 meV
rough input binding energy, triplet: 34 meV
rough input binding energy, doublet: 33 meV
allowed error of each input: 0.5 meV
diagonal energy eps: -35.667 meV
opposite-valley coupling a: -1.667 meV = -61.2 microhartree
perpendicular coupling b: -2.167 meV = -79.6 microhartree
difference a-b: 0.500 meV
diagonalised singlet: -46.000 meV, degeneracy 1
diagonalised triplet: -34.000 meV, degeneracy 3
diagonalised doublet: -33.000 meV, degeneracy 2
site density / single-valley density, singlet, triplet, doublet: 6.0 0.0 0.0
range of a from input errors: -2.167 to -1.167 meV
range of b from input errors: -2.333 to -2.000 meV
range of a-b: 0.000 to 1.000 meV
rough lattice constant: 0.543 nm
rough form factor, squared index 3: -0.21 Ry
rough form factor, squared index 8: 0.04 Ry
rough form factor, squared index 11: 0.08 Ry
plane waves in the band model: 169
computed valley position: 0.854 x 2 pi / lattice constant
computed longitudinal mass: 0.873 electron masses
computed transverse mass: 0.185 electron masses
smooth pseudo-wavefunction density at donor site / cell mean: 0.721
largest phase-rule error: 8.2e-15
longitudinal decay length: 1.11 nm
transverse decay length: 2.41 nm
slow umklapp component: 6.7e-17
opposite-valley overlap: -3.82e-05
perpendicular-valley overlap: -5.79e-05
bare minus orthonormal coupling, opposite: 0.0019 meV
bare minus orthonormal coupling, perpendicular: 0.0025 meV
contraction factor, singlet / triplet: 1.574
contraction factor, doublet / triplet: 0.956
eps with contraction estimate: -34.966 meV
a with contraction estimate: -0.966 meV
b with contraction estimate: -1.511 meV
temperature: 30 K; thermal energy: 2.585 meV
occupation of singlet: 95.97 percent
occupation of triplet: 2.78 percent
occupation of doublet: 1.26 percent
no test failed
```
